**Total electric-dipole decay rate of a sublevel J M**

The program examines the result A = ω³/(3π ε₀ ħ c³) · |⟨J'‖d‖J⟩|²/(2J+1), where J, M label the upper sublevel, J' the lower level, d the dipole operator and ω the transition frequency. Its example is hydrogen 3d₃/₂ decaying to 2p₁/₂ and 2p₃/₂, with nonrelativistic reduced-mass orbitals and one common frequency. It builds the coupled states with ladder operators, computes dipole elements by quadrature, and integrates the emission over directions and two polarizations. It asserts that the resulting rate agrees with the formula for every M, with the reduced element taken from a single matrix element. It also asserts the Wigner–Eckart relation for all elements, the sums of squared coupling coefficients for ranks 1 and 2, and that the decay operator is a multiple of the identity within the upper level. The output shows unequal rates to individual sublevels and into individual directions, but equal totals for M = 3/2 and M = 1/2. The total rate is 6.465 × 10⁷ s⁻¹, which corresponds to a lifetime of 15.47 ns. An artificial splitting of the 2p₁/₂ sublevels makes the rate depend on M.

## Program and output

```python
"""
Result under test: the electric-dipole decay rate from |J M> to a whole level J',
summed over final sublevels M', photon directions and polarizations, is
    A = omega^3 / (3 pi eps0 hbar c^3) * |<J'||d||J>|^2 / (2J+1)   for every M.
Reduced element: <J'M'|d_q|JM> = (-1)^(J'-M') (J' 1 J; -M' q M) <J'||d||J>.
Case: hydrogen 3d_3/2 -> 2p_1/2 and 2p_3/2, nonrelativistic orbitals, reduced mass.
Lengths are in a = a0*m_e/mu, dipoles in e*a; omega is the transition frequency.
One side: coupled states from ladder operators, dipole elements by quadrature and
emission integrated over directions. Other side: the formula above.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.special import lpmv
from sympy.physics.wigner import wigner_3j, clebsch_gordan


def half(n):
    return sp.Rational(n, 2)


# --- sums of squared coupling coefficients, exact, ranks k = 1 and 2 ----------
# each triple holds the doubled values of J', k, J
for f2, k2, i2 in [(1, 2, 3), (3, 2, 3), (4, 4, 2), (5, 4, 3)]:
    for m2 in range(-i2, i2 + 1, 2):
        sum_3j = sp.Integer(0)
        sum_cg = sp.Integer(0)
        for mf2 in range(-f2, f2 + 1, 2):
            q2 = mf2 - m2
            if abs(q2) > k2:
                continue
            sum_3j += wigner_3j(half(f2), half(k2), half(i2),
                                half(-mf2), half(q2), half(m2))**2
            sum_cg += clebsch_gordan(half(i2), half(k2), half(f2),
                                     half(m2), half(q2), half(mf2))**2
        assert sp.simplify(sum_3j - sp.Rational(1, i2 + 1)) == 0
        assert sp.simplify(sum_cg - sp.Rational(f2 + 1, i2 + 1)) == 0

# --- mode density of a periodic box: lattice points in a spherical shell -------
n_axis = np.arange(-60, 61)**2
n_sq = n_axis[:, None, None] + n_axis[None, :, None] + n_axis[None, None, :]
counted = np.count_nonzero((n_sq > 50**2) & (n_sq <= 60**2))
shell_volume = 4 * math.pi / 3 * (60**3 - 50**3)
# lattice points fluctuate about the volume by a surface effect
assert abs(counted / shell_volume - 1) < 5e-3

# --- radial functions with l = n-1: R = N r^l exp(-r/n) ------------------------
r_sym = sp.symbols('r', positive=True)
for n in (2, 3):
    u = r_sym**n * sp.exp(-r_sym / n)
    h_u = (-sp.diff(u, r_sym, 2) / 2
           + sp.Rational(n * (n - 1), 2) * u / r_sym**2 - u / r_sym)
    assert sp.simplify(h_u / u + sp.Rational(1, 2 * n**2)) == 0


def radial_quad(power, decay):
    return quad(lambda r: r**power * math.exp(-decay * r), 0, np.inf,
                epsabs=1e-12, epsrel=1e-11)[0]


norm_3d = radial_quad(6, 2 / 3)**-0.5
norm_2p = radial_quad(4, 1.0)**-0.5
radial = norm_3d * norm_2p * radial_quad(6, 5 / 6)
radial_closed = ((2 / 3)**3.5 / math.sqrt(math.factorial(6))
                 / math.sqrt(math.factorial(4))
                 * math.factorial(6) * (6 / 5)**7)
assert abs(radial / radial_closed - 1) < 1e-8

# --- sphere quadrature and spherical harmonics ---------------------------------
x_nodes, x_weights = np.polynomial.legendre.leggauss(10)
phi_nodes = 2 * np.pi * np.arange(16) / 16
theta, phi = [g.ravel() for g in
              np.meshgrid(np.arccos(x_nodes), phi_nodes, indexing='ij')]
weights = np.repeat(x_weights, 16) * 2 * np.pi / 16
direction = np.array([np.sin(theta) * np.cos(phi),
                      np.sin(theta) * np.sin(phi), np.cos(theta)])


def harmonic(l, m):
    p = abs(m)
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.factorial(l - p) / math.factorial(l + p))
    y = norm * lpmv(p, l, np.cos(theta)) * np.exp(1j * p * phi)
    return y if m >= 0 else (-1)**p * y.conj()


y_d = np.array([harmonic(2, m) for m in range(2, -3, -1)])
y_p = np.array([harmonic(1, m) for m in range(1, -2, -1)])
assert np.allclose((y_d.conj() * weights) @ y_d.T, np.eye(5), atol=1e-12)


# --- coupled states |J M>, columns ordered M = J, J-1, ..., -J -----------------
def spin_matrices(j2):
    j = j2 / 2
    m = j - np.arange(j2 + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def coupled_states(l, j2):
    lz, l_plus = spin_matrices(2 * l)
    sz, s_plus = spin_matrices(1)
    one_l, one_s = np.eye(2 * l + 1), np.eye(2)
    jz = np.kron(lz, one_s) + np.kron(one_l, sz)
    j_plus = np.kron(l_plus, one_s) + np.kron(one_l, s_plus)
    j = j2 / 2
    top = null_space(np.vstack([j_plus, jz - j * np.eye(len(jz))]), rcond=1e-10)
    assert top.shape[1] == 1
    states = [top[:, 0]]
    for step in range(j2):
        m = j - step
        states.append(j_plus.T @ states[-1]
                      / math.sqrt(j * (j + 1) - m * (m - 1)))
    return np.array(states).T


def dipole_elements(lower2):
    """Cartesian elements <J'M'|r_i|JM>, indices (i, M', M), in units of a."""
    upper, lower = coupled_states(2, 3), coupled_states(1, lower2)
    result = []
    for i in range(3):
        orbital = radial * (y_p.conj() * weights * direction[i]) @ y_d.T
        result.append(lower.T @ np.kron(orbital, np.eye(2)) @ upper)
    return np.array(result)


def emission_pattern(elements, th, ph):
    """Sum over M' and two polarizations of |eps.r|^2, indices (direction, M)."""
    th, ph = np.atleast_1d(th), np.atleast_1d(ph)
    eps_theta = np.array([np.cos(th) * np.cos(ph), np.cos(th) * np.sin(ph),
                          -np.sin(th)])
    eps_phi = np.array([-np.sin(ph), np.cos(ph), 0 * ph])
    total = 0
    for eps in (eps_theta, eps_phi):
        amplitude = np.einsum('ip,iab->pab', eps, elements)
        total = total + np.sum(abs(amplitude)**2, axis=1)
    return total


# --- constants of the transition -----------------------------------------------
mu = const.m_e * const.m_p / (const.m_e + const.m_p)
length = const.physical_constants['Bohr radius'][0] * const.m_e / mu
energy = (const.physical_constants['Rydberg constant times hc in J'][0]
          * mu / const.m_e * (1 / 4 - 1 / 9))
omega = energy / const.hbar
wavelength = 2 * math.pi * const.c / omega
per_steradian = ((const.e * length)**2 * omega**3
                 / (8 * math.pi**2 * const.epsilon_0 * const.hbar * const.c**3))
prefactor = ((const.e * length)**2 * omega**3
             / (3 * math.pi * const.epsilon_0 * const.hbar * const.c**3))

print(f"length unit a = {length:.6e} m")
print(f"photon energy = {energy / const.e:.5f} eV")
print(f"omega = {omega:.5e} rad/s")
print(f"wavelength = {wavelength * 1e9:.2f} nm")
print(f"2 pi a / wavelength = {2 * math.pi * length / wavelength:.2e}")
print(f"radial integral, quadrature = {radial:.5f} a")
print(f"radial integral, closed form = {radial_closed:.5f} a")
print(f"rate prefactor = {prefactor:.5e} s^-1 per (e a)^2")

# --- both lower levels -----------------------------------------------------------
total_rate = 0.0
total_strength = 0.0
for lower2 in (1, 3):
    name = f"2p_{lower2}/2"
    cart = dipole_elements(lower2)
    spherical = {1: -(cart[0] + 1j * cart[1]) / math.sqrt(2), 0: cart[2],
                 -1: (cart[0] - 1j * cart[1]) / math.sqrt(2)}

    # reduced element from the single element M = J, M' = J'
    q_top = (lower2 - 3) // 2
    top_3j = float(wigner_3j(half(lower2), 1, half(3),
                             half(-lower2), q_top, half(3)))
    reduced = spherical[q_top][0, 0] / top_3j

    # Wigner-Eckart theorem for every element
    for a in range(lower2 + 1):
        for b in range(4):
            for q in (-1, 0, 1):
                symbol = float(wigner_3j(half(lower2), 1, half(3),
                                         half(2 * a - lower2), q, half(3 - 2 * b)))
                assert abs(spherical[q][a, b]
                           - (-1)**a * symbol * reduced) < 1e-9

    squares = np.sum(abs(cart)**2, axis=0)
    squares_q = sum(abs(s)**2 for s in spherical.values())
    assert np.allclose(squares, squares_q, atol=1e-10)

    # rate by integration over directions against the formula, every M
    pattern = emission_pattern(cart, theta, phi)
    rate_direct = per_steradian * (weights @ pattern)
    rate_formula = prefactor * abs(reduced)**2 / 4
    assert np.allclose(rate_direct, rate_formula, rtol=1e-9)

    # decay operator inside the upper level is a multiple of the identity
    decay_matrix = np.einsum('iab,iac->bc', cart.conj(), cart)
    assert np.allclose(decay_matrix, abs(reduced)**2 / 4 * np.eye(4), atol=1e-9)

    # along z, along x and for q = 0, M = 3/2 and M = 1/2 differ;
    # the equal mixture of all M is isotropic
    along_z = per_steradian * emission_pattern(cart, 0.0, 0.0)[0]
    along_x = per_steradian * emission_pattern(cart, math.pi / 2, 0.0)[0]
    assert abs(along_z[0] / along_z[1] - 1) > 0.05
    assert abs(along_x[0] / along_x[1] - 1) > 0.05
    q0_sum = np.sum(abs(spherical[0])**2, axis=0)
    assert abs(q0_sum[0] - q0_sum[1]) > 0.05 * abs(reduced)**2 / 4
    mixture = pattern.mean(axis=1)
    assert np.allclose(mixture, mixture[0], rtol=1e-9)

    print(f"{name}: reduced element squared = {abs(reduced)**2:.5f} (e a)^2")
    print(f"{name}: the same over 2J+1 = {abs(reduced)**2 / 4:.5f} (e a)^2")
    for b, m_name in ((0, "3/2"), (1, "1/2")):
        for a in range(lower2 + 1):
            print(f"{name}: M={m_name} to M'={lower2 - 2 * a:+d}/2: "
                  f"{squares[a, b]:.5f} (e a)^2")
        print(f"{name}: M={m_name} sum = {squares[:, b].sum():.5f} (e a)^2")
        print(f"{name}: M={m_name} integrated rate = {rate_direct[b]:.5e} s^-1")
        print(f"{name}: M={m_name} along z = {along_z[b]:.4e} s^-1 sr^-1")
        print(f"{name}: M={m_name} along x = {along_x[b]:.4e} s^-1 sr^-1")
    print(f"{name}: rate from formula = {rate_formula:.5e} s^-1")

    if lower2 == 1:
        # split lower sublevels: omega(M') = omega (1 - x M')
        split = 0.001
        m_lower = np.array([0.5, -0.5])
        changed = ((1 - split * m_lower)**3 @ squares) / squares.sum(axis=0)
        assert abs(changed[0] - changed[1]) > 1e-4
        print(f"{name}: splitting parameter x = {split}")
        print(f"{name}: split/unsplit rate, M=3/2 = {changed[0]:.6f}")
        print(f"{name}: split/unsplit rate, M=1/2 = {changed[1]:.6f}")

    total_rate += rate_formula
    total_strength += abs(reduced)**2 / 4

# without spin, a 3d orbital with m = 2 reaches only 2p with m = 1
orbital_top = np.array([radial * np.sum(y_p[0].conj() * weights * direction[i]
                                        * y_d[0]) for i in range(3)])
assert abs(np.sum(abs(orbital_top)**2) / total_strength - 1) < 1e-9

print(f"total 3d_3/2 to 2p rate = {total_rate:.5e} s^-1")
print(f"lifetime = {1e9 / total_rate:.3f} ns")
print("all assertions hold")
```

It prints:

```
length unit a = 5.294654e-11 m
photon energy = 1.88865 eV
omega = 2.86937e+15 rad/s
wavelength = 656.47 nm
2 pi a / wavelength = 5.07e-04
radial integral, quadrature = 4.74799 a
radial integral, closed form = 4.74799 a
rate prefactor = 7.16961e+06 s^-1 per (e a)^2
2p_1/2: reduced element squared = 30.05790 (e a)^2
2p_1/2: the same over 2J+1 = 7.51447 (e a)^2
2p_1/2: M=3/2 to M'=+1/2: 7.51447 (e a)^2
2p_1/2: M=3/2 to M'=-1/2: 0.00000 (e a)^2
2p_1/2: M=3/2 sum = 7.51447 (e a)^2
2p_1/2: M=3/2 integrated rate = 5.38759e+07 s^-1
2p_1/2: M=3/2 along z = 6.4310e+06 s^-1 sr^-1
2p_1/2: M=3/2 along x = 3.2155e+06 s^-1 sr^-1
2p_1/2: M=1/2 to M'=+1/2: 5.00965 (e a)^2
2p_1/2: M=1/2 to M'=-1/2: 2.50482 (e a)^2
2p_1/2: M=1/2 sum = 7.51447 (e a)^2
2p_1/2: M=1/2 integrated rate = 5.38759e+07 s^-1
2p_1/2: M=1/2 along z = 2.1437e+06 s^-1 sr^-1
2p_1/2: M=1/2 along x = 5.3591e+06 s^-1 sr^-1
2p_1/2: rate from formula = 5.38759e+07 s^-1
2p_1/2: splitting parameter x = 0.001
2p_1/2: split/unsplit rate, M=3/2 = 0.998501
2p_1/2: split/unsplit rate, M=1/2 = 0.999501
2p_3/2: reduced element squared = 6.01158 (e a)^2
2p_3/2: the same over 2J+1 = 1.50289 (e a)^2
2p_3/2: M=3/2 to M'=+3/2: 0.90174 (e a)^2
2p_3/2: M=3/2 to M'=+1/2: 0.60116 (e a)^2
2p_3/2: M=3/2 to M'=-1/2: 0.00000 (e a)^2
2p_3/2: M=3/2 to M'=-3/2: 0.00000 (e a)^2
2p_3/2: M=3/2 sum = 1.50289 (e a)^2
2p_3/2: M=3/2 integrated rate = 1.07752e+07 s^-1
2p_3/2: M=3/2 along z = 5.1448e+05 s^-1 sr^-1
2p_3/2: M=3/2 along x = 1.0290e+06 s^-1 sr^-1
2p_3/2: M=1/2 to M'=+3/2: 0.60116 (e a)^2
2p_3/2: M=1/2 to M'=+1/2: 0.10019 (e a)^2
2p_3/2: M=1/2 to M'=-1/2: 0.80154 (e a)^2
2p_3/2: M=1/2 to M'=-3/2: 0.00000 (e a)^2
2p_3/2: M=1/2 sum = 1.50289 (e a)^2
2p_3/2: M=1/2 integrated rate = 1.07752e+07 s^-1
2p_3/2: M=1/2 along z = 1.2004e+06 s^-1 sr^-1
2p_3/2: M=1/2 along x = 6.8597e+05 s^-1 sr^-1
2p_3/2: rate from formula = 1.07752e+07 s^-1
total 3d_3/2 to 2p rate = 6.46510e+07 s^-1
lifetime = 15.468 ns
all assertions hold
```
